# Fixed-number and frozen-profile electrons in high-frequency MOS inversion capacitance

## A floating slab shows the difference

Take a dielectric of permittivity $\varepsilon$ and thickness $W$ between a surface plane and a conducting edge. Fixed charges inside it do not alter the response to a small extra voltage. The extra field $\delta E$ is uniform, the extra voltage is $W\delta E$, the extra surface charge per area is $\varepsilon\,\delta E$, and the capacitance per area is $\varepsilon/W$.

Now insert an isolated metal slab of thickness $t$. Its total charge cannot change, but its electrons can move between its two faces. They cancel $\delta E$ inside the slab. Because the net induced charge is zero, the field is the same on both sides of it. The voltage is therefore $(W-t)\delta E$, and

$$C=\frac{\varepsilon}{W-t}>\frac{\varepsilon}{W}.$$

If a wire joins the slab to the conducting edge, its total charge can change too. Only the gap $d$ in front of the slab then carries the extra voltage, and $C=\varepsilon/d$.

These are the three choices for minority carriers in a small-signal Poisson calculation of a metal-oxide-semiconductor (MOS) capacitor: a frozen profile, a fixed number with redistribution, and full equilibrium. An inversion layer is a diffuse, imperfect version of the slab, so its effective $t$ has to be calculated.

## The model and the direct algorithm

The semiconductor is uniform and p-type and occupies $x>0$. Its potential $\psi$ vanishes in the bulk and is positive in inversion. Let $\phi_t=k_BT/q$ and $u=\psi/\phi_t$, let $p_0,n_0$ be the bulk hole and electron densities, and define

$$L=\sqrt{\frac{\varepsilon\phi_t}{qp_0}},\qquad G=\frac{n_0}{p_0},$$
$$A=e^{-u}+u-1,\qquad B=e^u-u-1,\qquad F=\sqrt{A+GB}.$$

A prime on $A$, $B$ or $F$ means $d/du$, and subscript $s$ means the surface value. Carriers obey Boltzmann statistics, the gate is metallic, and there are no interface traps. The slow bias is in equilibrium. Holes follow the signal.

The electrons share one quasi-Fermi level. Shifting it by $\lambda\phi_t$ multiplies their density by $e^\lambda$, which replaces $G$ by $Ge^\lambda$. The counted density is the excess over the uniform background, $p_0G(e^u-1)=p_0GB'$. Subtracting the background is exact in equilibrium. During the signal it neglects a change of order $n_0$, which is $10^3\ \mathrm{cm^{-3}}$ in the example below.

A nonlinear Poisson solver can apply the three choices directly:

1. Solve the equilibrium state at $u_s$ and store the electron profile and its integral $N$.
2. Move $u_s$ by $\pm h$. For full equilibrium keep $\lambda=0$. For a frozen profile keep the stored array. For a fixed number, search for the $\lambda$ that restores $N$.
3. Divide the difference of the two semiconductor charge magnitudes by $2h\phi_t$.

The analysis below gives the results that this procedure should reproduce.

## Charge and electron number

The charge density is $q p_0[(e^{-u}-1)-G(e^u-1)]$. Poisson's equation becomes

$$L^2\frac{d^2u}{dx^2}=1-e^{-u}+G(e^u-1)=A'+GB'.$$

Multiply by $2\,du/dx$. Both sides are then derivatives with respect to $x$. Since $u$ and $du/dx$ vanish in the bulk,

$$L^2\left(\frac{du}{dx}\right)^2=2F^2,\qquad \frac{du}{dx}=-\frac{\sqrt2\,F}{L}.$$

The minus sign expresses that $u$ falls with depth. Gauss's law gives the magnitude of the semiconductor charge,

$$Q_s=-\varepsilon\phi_t\left.\frac{du}{dx}\right|_0=\frac{\sqrt2\,\varepsilon\phi_t}{L}F_s .$$

Changing variable from $x$ to $u$ gives the excess electron number per area,

$$N=\int_0^\infty p_0GB'\,dx=\frac{p_0L}{\sqrt2}M,\qquad M=G\int_0^{u_s}\frac{B'}{F}\,du .$$

## Fixed number with redistribution

Holding $N$ fixed means $dM=0$ while both $u_s$ and $G$ vary:

$$\frac{GB'_s}{F_s}\,du_s+M_G\,dG=0,\qquad M_G=\frac{\partial M}{\partial G}.$$

Because $\partial F/\partial G=B/(2F)$,

$$M_G=\int_0^{u_s}\frac{B'}{F}\,du-\frac G2\int_0^{u_s}\frac{BB'}{F^3}\,du.$$

An integration by parts turns this difference into a sum of positive terms. From $F'=(A'+GB')/(2F)$,

$$\frac{d}{du}\left(\frac BF\right)=\frac{B'}F-\frac{BA'}{2F^3}-\frac{GBB'}{2F^3}.$$

Near $u=0$, $B$ is of order $u^2$ and $F$ of order $u$, so $B/F$ vanishes there. Integrating to $u_s$ and rearranging gives

$$M_G=\frac{B_s}{F_s}+I=\frac{B_s}{F_s}(1+\Delta),$$
$$I=\int_0^{u_s}\frac{BA'}{2F^3}\,du,\qquad \Delta=\frac{F_s}{B_s}I.$$

Both terms are positive, so $N$ rises steadily with $\lambda$ at fixed $u_s$, and the root search has at most one solution. The constraint now reads

$$\frac{dG}{du_s}=-\frac{GB'_s}{B_s(1+\Delta)}.$$

Differentiate $F_s^2=A_s+GB_s$ along this path:

$$2F_s\frac{dF_s}{du_s}=A'_s+GB'_s+B_s\frac{dG}{du_s}
=A'_s+GB'_s\frac{\Delta}{1+\Delta}.$$

Since $C=dQ_s/(\phi_t\,du_s)$, the semiconductor capacitance is

$$C_r=\frac{\varepsilon}{L}\,\frac{A'_s+GB'_s\,\Delta/(1+\Delta)}{\sqrt2\,F_s}.$$

Full equilibrium keeps $G$ fixed, which replaces $\Delta/(1+\Delta)$ by 1 and gives the low-frequency value $C_{lf}$. As $\Delta$ is positive and finite, $C_r<C_{lf}$.

Setting $\Delta=0$ is not the frozen-profile model. It gives $dG/du_s=-GB'_s/B_s$, which holds $GB_s$ fixed. In strong inversion this is nearly the electron density at the surface, not the electron number. The resulting capacitance is proportional to $A'_s/F_s$ and falls to zero as $u_s$ grows.

The correct $C_r$ has a finite limit. For large $u_s$, $B'_s/B_s\to1$ and $F_s\simeq\sqrt{Ge^{u_s}}$. The integrand of $I$ decays as $e^{-u/2}$, so $I$ tends to a constant $I_\infty$ and $\Delta\to0$. The first term of $C_r$ vanishes, while $GB'_s\Delta/F_s\to GI_\infty$. Thus

$$C_r\to\frac{\varepsilon}{L}\frac{GI_\infty}{\sqrt2}.$$

## A completely frozen profile

Let $y(x)$ be the change of $u$ per unit change of $u_s$. With the electron density unchanged, only holes contribute to the linearized Poisson equation:

$$L^2y''=e^{-u}y,\qquad y(0)=1,\quad y(\infty)=0.$$

Here primes on $y$ mean $d/dx$. Define $\kappa=-Ly'/y$. Then

$$L\frac{d\kappa}{dx}=-L^2\frac{y''}{y}+L^2\frac{y'^2}{y^2}=\kappa^2-e^{-u}.$$

Dividing by $L\,du/dx=-\sqrt2F$ gives a first-order equation and the frozen capacitance:

$$\frac{d\kappa}{du}=\frac{e^{-u}-\kappa^2}{\sqrt2\,F},\qquad C_f=\frac{\varepsilon}{L}\kappa_s.$$

In the bulk $y\propto e^{-x/L}$, so $\kappa(0)=1$. For small $u$ and negligible $G$, $\sqrt2F\simeq u$. Inserting $\kappa=1+au$ gives $a=-1-2a$, or $a=-1/3$. A small error $c$ in the starting value obeys $dc/du\simeq-2c/u$ and shrinks as $u^{-2}$, so integration from the bulk to the surface is stable.

Where holes are negligible, $y''=0$ and the signal field is uniform. This is the dielectric of the opening case, and $\varepsilon/C_f$ is the distance from the surface to an effective hole edge.

## Why redistribution raises the capacitance

Let $y_f$ and $y_r$ be the frozen and redistributed responses, and let $\delta n$ be the redistributed electron change per unit $u_s$. Then

$$L^2y_r''=e^{-u}y_r+\frac{\delta n}{p_0},\qquad L^2y_f''=e^{-u}y_f.$$

Multiply the first equation by $y_f$, the second by $y_r$, subtract and integrate. The hole terms cancel, and the left side is a boundary term:

$$y_f'(0)-y_r'(0)=\frac1{p_0L^2}\int_0^\infty y_f\,\delta n\,dx.$$

Each capacitance is $-\varepsilon y'(0)$, and $\varepsilon/(p_0L^2)=q/\phi_t$. Therefore

$$C_r-C_f=\frac q{\phi_t}\int_0^\infty y_f\,\delta n\,dx.$$

The function $y_f$ is positive and convex and decays to zero, so it falls with depth. The integral of $\delta n$ is zero. If $\delta n$ is positive near the oxide and negative beyond one crossing depth, the gain is weighted more heavily than the loss and $C_r>C_f$. The computed $\delta n$ has this form at the example bias.

## Silicon under 10 nm of oxide

The example has $p_0=10^{17}\ \mathrm{cm^{-3}}$ at 300 K, an intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, and a gate bias 3 V above flat band. The output gives $\varepsilon/L=801.26$ and $C_{ox}=345.31\ \mathrm{nF/cm^2}$, with $\phi_t=25.852$ mV and $F_s=23.633$. The semiconductor charge is

$$Q_s=\sqrt2\,(801.26)(0.025852)(23.633)=692.3\ \mathrm{nC/cm^2}.$$

The oxide voltage is $692.3/345.31=2.005$ V. Adding the surface potential of 0.995 V recovers the 3 V bias.

With $GB'_s=521.04$, $\Delta=0.00585$ and $A'_s\simeq1$,

$$C_r=801.26\,\frac{1+521.04(0.00585/1.00585)}{\sqrt2\,(23.633)}\simeq96.6\ \mathrm{nF/cm^2}.$$

The frozen value is $C_f=801.26\times0.11844=94.9\ \mathrm{nF/cm^2}$. Setting $\Delta=0$ would have given 24.0.

The oxide is in series, $1/C_{gate}=1/C_{ox}+1/C_s$, where $C_s$ is either semiconductor value. The gate capacitances are 75.50 for redistribution and 74.44 $\mathrm{nF/cm^2}$ for the frozen profile. Freezing thus lowers the gate capacitance by 1.4% of the redistributed value. If a redistributed capacitance is read with the frozen model at the same bias above flat band, oxide and intrinsic density, the inferred doping is 3.9% too high.

The electrical distances $\varepsilon/C_s$ are 107.21 and 109.16 nm. Their difference, 1.95 nm, is the thickness $t$ of the equivalent metal slab. The real layer screens only partly. A 10 mV gate step adds $75.50\times0.010/q=4.7\times10^9$ elementary charges per $\mathrm{cm^2}$ and moves $2.3\times10^9$ electrons per $\mathrm{cm^2}$ across the depth of 1.0 nm where $\delta n$ changes sign. The signal field there is reduced by about half, not to zero.

The two curves also differ in shape. The redistributed gate capacitance has a shallow minimum of 75.48 $\mathrm{nF/cm^2}$ at 2.45 V and then rises slightly. The frozen one still falls at 4 V, where the scan ends. From 2 to 3 V, the gate values in the output imply that the frozen distance grows by 0.83 nm and $t$ by 0.79 nm. From 3 to 4 V they grow by 0.27 and 0.35 nm. The redistributed distance is the difference of the two, so it stops growing and begins to shrink once $t$ grows faster. The limits of the classical model, 75.75 and 74.02 $\mathrm{nF/cm^2}$, belong to fields far beyond those of a usable device.

The direct algorithm was run with $h=0.01$ at $u_s=28$, 34 and 38.49. All three capacitances agreed with the formulas to a relative difference of $1.2\times10^{-5}$ or better.

## Which choice fits which measurement

**Full equilibrium** suits a signal slow enough for generation and recombination to change $N$. The rate can be estimated for midgap centres of lifetime $\tau$. A small quasi-Fermi shift then drives a conductance per area

$$g=\frac{qn_i^2}{\tau\phi_t}\int\frac{dx}{n+p+2n_i},$$

where $n_i$ is the intrinsic density. The electron layer couples to the gate through $C_{ox}$ and to the bulk through $C_r$, so the corner frequency is $g/[2\pi(C_{ox}+C_r)]$. For $\tau=10\ \mathrm{\mu s}$ it is about $5\times10^{-4}$ Hz. Light, surface generation, diffusion from the bulk or a nearby electron contact would raise it. The corresponding time constant is about 300 s, so a faster bias sweep can leave the device out of equilibrium, and then none of the curves here applies.

**Fixed number with redistribution** suits a 1 MHz signal on such an isolated capacitor. For drift speed $v=\mu E$ towards the oxide and diffusivity $D=\mu\phi_t$, the density obeys $\partial_tn=Dn''+vn'$. Writing $n=e^{-vx/2D}g_1$ gives $\partial_tg_1=Dg_1''-(v^2/4D)g_1$. No electrons cross the oxide surface, so $Dn'+vn=0$ there. The steady profile $n\propto e^{-vx/D}$ satisfies this condition and carries the whole electron number. All other modes oscillate in depth, $g_1$ having a wavenumber $k$, and decay at the rate $Dk^2+v^2/4D$. A disturbance that starts at depth $x_0$ first needs a drift time of about $x_0/v$ to reach the layer. After that, in this uniform-field model, disturbances that preserve the number decay with a time constant no longer than $4D/v^2=4\phi_t/(\mu E^2)$. With the depletion field of 0.169 MV/cm and a rough mobility of $300\ \mathrm{cm^2/Vs}$, this is about 0.01 ps. The field weakens deeper in the depletion layer, where the few electrons present relax more slowly, and drift-diffusion is not reliable at so short a time. The implied drift speed of $5\times10^7$ cm/s also exceeds the saturation velocity of about $10^7$ cm/s, at which crossing the 100 nm depletion layer takes about 1 ps. Even that time is six decades below the 1 µs period, which leaves ample room for these corrections.

**A frozen profile** is therefore a comparison case here, not a model of the 1 MHz measurement. In weak inversion ($u_s<32.2$) the frozen and redistributed values nearly coincide, and at 1 V ($u_s=23.2$) all three gate capacitances lie within 0.01 $\mathrm{nF/cm^2}$ of one another. The full-equilibrium value separates before strong inversion, as $GB'_s$ approaches 1. It lies 3% above the redistributed value at 1.20 V and 45% above it at 1.30 V ($u_s=31.9$).

## How far real silicon departs from the model

The material parameters are rough typical values. The oxide field of 2.0 MV/cm is well below breakdown, which is roughly 10 MV/cm for good oxide. With a rough 3.1 eV barrier and half the free-electron mass, the tunnelling probability is about $10^{-45}$. Boltzmann statistics do fail at the surface, where the model puts $5.2\times10^{19}$ electrons per $\mathrm{cm^3}$ against an effective density of states of $2.8\times10^{19}$. At the same bias, Fermi-Dirac statistics change the redistributed gate capacitance by $-0.12\%$, and incomplete ionization of a 45 meV acceptor changes it by $+0.09\%$ for a valence-band density of states of $2.7\times10^{19}\ \mathrm{cm^{-3}}$ (by $+0.08\%$ for $3.1\times10^{19}$ and $+0.22\%$ for $1.04\times10^{19}$). In both cases the frozen error stays at $-1.4\%$. Quantum confinement may matter more. For a (100) surface, the lowest level of a triangular well (mass $0.916\,m_0$) has a mean depth of 1.56 nm, against the classical 0.96 nm. At 300 K this level holds only about 60% of the electrons. The higher subbands and the lighter fourfold valleys lie deeper, and a self-consistent effective-mass treatment gives a mean depth near 2.3 nm. This shift is not small beside the equivalent slab thickness of 1.95 nm. It lowers the redistributed gate capacitance by about 0.8% and moves the frozen error to about $-1.6\%$, so the 1.4% is a result of the classical model. Interface traps and nonuniform doping are also left out, and their effect depends on the sample.

## Computed results

```
temperature 300 K; thermal voltage 25.852 mV
bulk holes 1.00e+17, intrinsic 1.0e+10 cm^-3
relative permittivity: Si 11.7, SiO2 3.9; oxide 10.0 nm
L 12.929 nm; G 1.00e-14; ln(p0/ni) 16.118
oxide capacitance 345.31 nF/cm2; eps/L 801.26 nF/cm2
Gate C in nF/cm2: V-VFB (V), us, low-f, redistributed, frozen
  1.0  23.215  89.176  89.168  89.168
  1.5  34.969  273.765  76.218  76.035
  2.0  36.985  324.416  75.526  74.889
  3.0  38.492  336.041  75.501  74.442
  4.0  39.325  339.251  75.548  74.300
Example bias 3.0 V: surface potential 0.9951 V
F_s 23.633; Delta 0.00585
G*B'_s 521.04; kappa_s 0.11844
semiconductor C redistributed 96.628 nF/cm2
semiconductor C frozen 94.901 nF/cm2
semiconductor C, minority term deleted 23.974 nF/cm2
eps/C: redistributed 107.21, frozen 109.16 nm
gate C redistributed 75.501, frozen 74.442 nF/cm2
frozen gate C error -1.40 %
doping read with frozen model 1.0387e+17 cm^-3 (3.87 % error)
minimum redistributed C 75.484 nF/cm2 at 2.45 V
minimum frozen C 74.300 nF/cm2 at 4.00 V (scan ends at 4 V)
ideal plateau gate C: redistributed 75.751, frozen 74.021 nF/cm2
electron sheet density 3.230e+12 cm^-2
electron centroid 0.957 nm; delta-n sign change 0.997 nm
electrons moved by +10 mV gate step 2.294e+09 cm^-2
largest formula-mesh relative difference 1.2e-05
largest Green-identity relative difference 7.5e-07
Neglected effects at the example bias (rough parameters):
surface electrons 5.21e+19, Nc 2.82e+19 cm^-3
Fermi-Dirac: redistributed C change -0.121 %, frozen error -1.41 %
acceptor ionization in bulk 92.7 % (45 meV level)
ionization: redistributed C change 0.092 %, frozen error -1.41 %
quantum centroid 1.56 nm; estimated C change -0.43 %
oxide voltage 2.005 V; field 2.00 MV/cm
oxide tunnelling: log10 transmission -45.1
generation corner 5.28e-04 Hz (lifetime 10 us)
depletion field at layer edge 0.169 MV/cm
drift-diffusion relaxation 0.0121 ps (300 cm2/Vs)
```
